# Langmuir coverage from a standard adsorption free energy: test program

```python
"""
Result under test: ideal Langmuir coverage
    theta = x/(1+x),  x = (p/p0) exp(-dG/(kB T)),
for intact adsorption, one molecule per site, no neighbour interaction.
theta: fraction of occupied sites; p: gas pressure; p0: standard pressure;
dG: free energy of a molecule on one given site minus the chemical potential
of the gas at p0 (site-choice entropy is not included in dG).
Energies are in eV, pressures in Pa unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import gammaln

k_ev = const.k / const.e
bar = 1.0e5
T = 500.0
p = 0.01 * bar
p0 = 1.0 * bar
dG = -0.10
mass = 18.0 * const.atomic_mass
kT = k_ev * T


def activity(free_energy, temperature, pressure, standard=p0):
    return pressure / standard * np.exp(-free_energy / (k_ev * temperature))


def langmuir(x_value):
    return x_value / (1.0 + x_value)


K = np.exp(-dG / kT)
x = activity(dG, T, p)
theta = langmuir(x)
assert abs(theta - 0.092) < 0.0005

# --- Ideal gas from its canonical partition function ---
N_GAS = 1_000_000


def ln_z_gas(number, volume, temperature):
    wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * temperature)
    return number * np.log(volume / wavelength**3) - gammaln(number + 1.0)


def mu_gas(temperature, pressure):
    volume = N_GAS * const.k * temperature / pressure
    step = (ln_z_gas(N_GAS + 1, volume, temperature)
            - ln_z_gas(N_GAS, volume, temperature))
    return -k_ev * temperature * step


mu_shift = mu_gas(T, p) - mu_gas(T, p0)
assert abs(mu_shift - kT * np.log(p / p0)) < 1e-7

# --- Closed box: molecules shared between gas and sites ---
sites = 400
site_free_energy = mu_gas(T, p0) + dG
volume = N_GAS * const.k * T / p
total = N_GAS + 37
n = np.arange(sites + 1)
ln_ways = gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
ln_w = ln_ways - n * site_free_energy / kT + ln_z_gas(total - n, volume, T)
weights = np.exp(ln_w - ln_w.max())
mean_n = np.sum(n * weights) / weights.sum()
theta_box = mean_n / sites
p_box = (total - mean_n) * const.k * T / volume
assert abs(theta_box - langmuir(activity(dG, T, p_box))) < 1e-5

# --- Sensitivity to the free energy ---
slope = -theta * (1 - theta) / kT
h = 1e-5
slope_fd = (langmuir(activity(dG + h, T, p))
            - langmuir(activity(dG - h, T, p))) / (2 * h)
assert abs(slope_fd / slope - 1) < 1e-6
p_half = p0 / K
assert abs(langmuir(activity(dG, T, p_half)) - 0.5) < 1e-12

# --- Temperature: constant enthalpy and entropy of adsorption ---
dS = -1.5e-3
dH = dG + T * dS


def theta_at(temperature):
    return langmuir(activity(dH - temperature * dS, temperature, p))


def logit(coverage):
    return np.log(coverage / (1 - coverage))


vant_hoff = ((logit(theta_at(T + 0.1)) - logit(theta_at(T - 0.1)))
             / (1 / (T + 0.1) - 1 / (T - 0.1)))
assert abs(vant_hoff / (-dH / k_ev) - 1) < 1e-5
wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * T)
S_trans = k_ev * (2.5 + np.log(const.k * T / (p0 * wavelength**3)))
S_fd = -(mu_gas(T + 1, p0) - mu_gas(T - 1, p0)) / 2
assert abs(S_fd / S_trans - 1) < 1e-4

# --- Neighbour interaction: all occupations of a periodic 4x4 lattice ---
states = np.arange(2**16)
occ = ((states[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
count = occ.sum(axis=(1, 2))
pairs = (occ * np.roll(occ, 1, axis=1)
         + occ * np.roll(occ, 1, axis=2)).sum(axis=(1, 2))


def theta_lattice(pair_energy):
    weight = np.exp(count * np.log(x) - pair_energy * pairs / kT)
    return np.sum(count * weight) / (16 * weight.sum())


def theta_strip(pair_energy, width=6):
    """Infinitely long periodic strip, by its transfer matrix."""
    rows = (np.arange(2**width)[:, None] >> np.arange(width)) & 1
    filled = rows.sum(axis=1)
    inside = (rows * np.roll(rows, 1, axis=1)).sum(axis=1)
    half = 0.5 * (filled * np.log(x) - pair_energy * inside / kT)
    matrix = np.exp(half[:, None] + half[None, :]
                    - pair_energy * (rows @ rows.T) / kT)
    vector = np.linalg.eigh(matrix)[1][:, -1]
    return np.sum(vector**2 * filled) / width


assert abs(theta_lattice(0.0) - theta) < 1e-10
w = 0.02
theta_rep, theta_att = theta_lattice(w), theta_lattice(-w)
assert theta_rep < theta < theta_att
# The two lattices differ in size and shape, hence the tolerance.
assert abs(theta_rep - theta_strip(w)) < 2e-3
assert abs(theta_att - theta_strip(-w)) < 2e-3
w_half = 0.5 * kT * np.log(x)
assert abs(theta_lattice(w_half) - 0.5) < 1e-10

# --- Dissociation into two identical mobile fragments ---
theta_diss = langmuir(np.sqrt(x))
big = 4000
m = np.arange(big // 2 + 1)
ln_d = (gammaln(big + 1) - gammaln(2 * m + 1)
        - gammaln(big - 2 * m + 1) + m * np.log(x))
wd = np.exp(ln_d - ln_d.max())
theta_diss_sum = np.sum(2 * m * wd) / (big * wd.sum())
assert abs(theta_diss_sum - theta_diss) < 1e-3

# --- Gas non-ideality with a rough second virial coefficient ---
B = -2.0e-4
ln_phi = B * p / (const.R * T)


def excess(pressure):
    b = B * pressure / (const.R * T)
    return (np.sqrt(1 + 4 * b) - 1) / (2 * pressure)


ln_phi_quad = quad(excess, 0, p, epsabs=1e-12)[0]
assert abs(ln_phi_quad / ln_phi - 1) < 1e-3
theta_real_gas = langmuir(x * np.exp(ln_phi))

# --- Time to equilibrium, sticking probability 1 on empty sites ---
site_density = 5.0e18
flux = p / np.sqrt(2 * np.pi * mass * const.k * T)
mean_u = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi), 0, np.inf)[0]
flux_quad = p / (const.k * T) * np.sqrt(const.k * T / mass) * mean_u
assert abs(flux_quad / flux - 1) < 1e-7
rate_on = flux / site_density
rate_off = rate_on / x
tau = theta / rate_on
run = solve_ivp(lambda s, y: tau * (rate_on * (1 - y) - rate_off * y),
                (0, 1), [0.0], rtol=1e-9, atol=1e-12)
assert abs(run.y[0, -1] / theta - (1 - np.exp(-1))) < 1e-6

torr = const.torr
theta_atm = langmuir(activity(dG, T, p, const.atm))
print(f"Temperature: {T:.0f} K")
print(f"Pressure: {p/bar:.2f} bar = {p/torr:.2f} Torr")
print(f"Standard pressure: {p0/bar:.0f} bar")
print(f"Standard adsorption free energy: {dG:.2f} eV")
print(f"Boltzmann constant: {k_ev:.6e} eV/K")
print(f"kB T: {kT:.5f} eV")
print(f"-dG/(kB T): {-dG/kT:.4f} (no unit)")
print(f"Equilibrium constant K: {K:.3f} (no unit)")
print(f"x = K p/p0: {x:.5f} (no unit)")
print(f"Langmuir coverage: {theta:.5f} = {100*theta:.2f} %")
print(f"Gas chemical potential shift kB T ln(p/p0): {mu_shift:.4f} eV")
print(f"Free energy dG - kB T ln(p/p0): {dG-mu_shift:.4f} eV")
print(f"Closed box, number of sites: {sites}")
print(f"Closed box, mean pressure: {p_box/bar:.6f} bar")
print(f"Closed box, mean coverage: {theta_box:.5f}")
print(f"4x4 enumeration without interaction: {theta_lattice(0.0):.5f}")
print(f"Half-coverage pressure: {p_half/bar:.4f} bar = {p_half/torr:.1f} Torr")
print(f"Site density (rough): {site_density*1e-18:.1f} per nm2")
print(f"Adsorbed density: {theta*site_density*1e-18:.3f} per nm2")
print(f"Slip, wrong sign of dG: {langmuir(activity(-dG, T, p)):.6f}")
print(f"Slip, pressure left out: {langmuir(K):.4f}")
print(f"Slip, x taken for coverage, relative error: {100*(x/theta-1):.1f} %")
print(f"Coverage if dG refers to 1 atm: {theta_atm:.5f}")
print(f"Slope d(theta)/d(dG): {slope:.3f} per eV")
print(f"Coverage at dG = -0.20 eV: {langmuir(activity(dG-0.1, T, p)):.4f}")
print(f"Coverage at dG = 0.00 eV: {langmuir(activity(dG+0.1, T, p)):.4f}")
print(f"Adsorption entropy (rough): {1e3*dS:.2f} meV/K")
print(f"Adsorption enthalpy from dG and dS: {dH:.3f} eV")
print(f"Gas translational entropy at 1 bar: {1e3*S_trans:.3f} meV/K")
for temp in (450.0, 550.0):
    print(f"At {temp:.0f} K: dG = {dH-temp*dS:.3f} eV, "
          f"coverage = {theta_at(temp):.4f}")
print(f"Coverage, repulsion {w:.2f} eV per pair: {theta_rep:.4f}")
print(f"Same, long strip of width 6: {theta_strip(w):.4f}")
print(f"Coverage, attraction {w:.2f} eV per pair: {theta_att:.4f}")
print(f"Same, long strip of width 6: {theta_strip(-w):.4f}")
print(f"Pair energy giving half filling: {w_half:.4f} eV")
print(f"Coverage by fragments if dissociative: {theta_diss:.4f}")
print(f"Same, explicit sum over {big} sites: {theta_diss_sum:.4f}")
print(f"Second virial coefficient (rough): {B*1e6:.0f} cm3/mol")
print(f"ln of fugacity coefficient: {ln_phi:.2e} (no unit)")
print(f"Coverage change by non-ideal gas: {theta_real_gas-theta:.1e}")
print(f"Molecular mass: {mass/const.atomic_mass:.0f} u")
print(f"Impingement flux: {flux*1e-18:.3e} per nm2 per s")
print(f"Arrival rate per site: {rate_on:.3e} per s")
print(f"Relaxation time, sticking 1: {tau*1e9:.2f} ns")
print(f"Relaxation time, sticking 0.0001: {tau*1e4*1e3:.3f} ms")
print("OK")
```

Running it gives:

```
Temperature: 500 K
Pressure: 0.01 bar = 7.50 Torr
Standard pressure: 1 bar
Standard adsorption free energy: -0.10 eV
Boltzmann constant: 8.617333e-05 eV/K
kB T: 0.04309 eV
-dG/(kB T): 2.3209 (no unit)
Equilibrium constant K: 10.185 (no unit)
x = K p/p0: 0.10185 (no unit)
Langmuir coverage: 0.09243 = 9.24 %
Gas chemical potential shift kB T ln(p/p0): -0.1984 eV
Free energy dG - kB T ln(p/p0): 0.0984 eV
Closed box, number of sites: 400
Closed box, mean pressure: 0.010000 bar
Closed box, mean coverage: 0.09243
4x4 enumeration without interaction: 0.09243
Half-coverage pressure: 0.0982 bar = 73.6 Torr
Site density (rough): 5.0 per nm2
Adsorbed density: 0.462 per nm2
Slip, wrong sign of dG: 0.000981
Slip, pressure left out: 0.9106
Slip, x taken for coverage, relative error: 10.2 %
Coverage if dG refers to 1 atm: 0.09134
Slope d(theta)/d(dG): -1.947 per eV
Coverage at dG = -0.20 eV: 0.5092
Coverage at dG = 0.00 eV: 0.0099
Adsorption entropy (rough): -1.50 meV/K
Adsorption enthalpy from dG and dS: -0.850 eV
Gas translational entropy at 1 bar: 1.613 meV/K
At 450 K: dG = -0.175 eV, coverage = 0.4769
At 550 K: dG = -0.025 eV, coverage = 0.0167
Coverage, repulsion 0.02 eV per pair: 0.0823
Same, long strip of width 6: 0.0823
Coverage, attraction 0.02 eV per pair: 0.1158
Same, long strip of width 6: 0.1157
Pair energy giving half filling: -0.0492 eV
Coverage by fragments if dissociative: 0.2419
Same, explicit sum over 4000 sites: 0.2419
Second virial coefficient (rough): -200 cm3/mol
ln of fugacity coefficient: -4.81e-05 (no unit)
Coverage change by non-ideal gas: -4.0e-06
Molecular mass: 18 u
Impingement flux: 2.777e+07 per nm2 per s
Arrival rate per site: 5.555e+06 per s
Relaxation time, sticking 1: 16.64 ns
Relaxation time, sticking 0.0001: 0.166 ms
OK
```
